# Model core potentials from overlaps and damped attraction integrals

## One centre, one core orbital

Put a nucleus at the origin and take the Gaussian $g=e^{-ar^2}$ on it. Hartree atomic units are used throughout, and Gaussians are left unnormalised; normalisation constants simply multiply the final integrals. The attraction integral with a damping factor $e^{-\zeta r^2}$ is

$$\langle g|\frac{e^{-\zeta r^2}}{r}|g\rangle=4\pi\int_0^\infty r\,e^{-(2a+\zeta)r^2}dr=\frac{2\pi}{2a+\zeta}.$$

Without damping it is $2\pi/(2a)$. The damping factor has only raised the total exponent from $2a$ to $2a+\zeta$.

Now add one core orbital $\phi$ and the operator $B|\phi\rangle\langle\phi|$, with $B>0$, which raises the energy of an electron that enters $\phi$. For two real basis functions with overlaps $s_i=\langle\chi_i|\phi\rangle$ its matrix is

$$P=B\begin{pmatrix}s_1^2&s_1s_2\\ s_1s_2&s_2^2\end{pmatrix}.$$

Its determinant is zero, so its rank is one (unless both overlaps vanish). Forming $Bs_1,Bs_2$ takes two multiplications, and multiplying each by $s_1$ and $s_2$ takes four more. The core potential below is assembled from these two kinds of term, damped attractions and operators whose matrices are built from overlaps, moved off centre and repeated; its exchange part is of the second kind but enters with a negative sign.

## The potential to be represented

Consider an atom of nuclear charge $Z$ at $\mathbf C$, with a spherical closed-shell core of $n_{\rm core}$ doubly occupied spatial orbitals $\phi_c$ and $n_{\rm el}=2n_{\rm core}$ electrons. In Hartree–Fock theory with a frozen core, a valence electron feels the nucleus, the Coulomb potential $V_J(r)$ of the core density, and minus the core exchange operator $K$. Define

$$f(r)=n_{\rm el}-rV_J(r).$$

Substituting $V_J=(n_{\rm el}-f)/r$ gives

$$-\frac Zr+V_J=-\frac{Z_{\rm eff}}r-\frac{f(r)}r,\qquad Z_{\rm eff}=Z-n_{\rm el}.$$

Since $V_J$ is finite at the nucleus, $f(0)=n_{\rm el}$. Outside the core $V_J\to n_{\rm el}/r$, so $f\to0$. The function $f$ is the extra charge, beyond $Z_{\rm eff}$, that appears in the potential at radius $r$. It is not the core charge lying outside $r$, which by Gauss's law is $f-rf'$: for Na⁺ at $r=0.5$ bohr, $f\approx2.4$ while 6.0 core electrons lie outside. The model potential is

$$V=-\frac{Z_{\rm eff}}r-\sum_kA_k\frac{e^{-\zeta_kr^2}}r-\sum_{ab}|a\rangle X_{ab}\langle b|+\sum_cB_c|\phi_c\rangle\langle\phi_c|.$$

The second term fits $-f/r$, the third represents $-K$, and the fourth keeps valence electrons out of the core. All parameters are computed once for the atom. That preparation needs two-electron integrals, but the molecule then needs none that involve the core.

## The damped integral off centre

Take $e^{-ar_A^2}$ and $e^{-br_B^2}$, where $r_A=|\mathbf r-\mathbf A|$ and so on. With $p=a+b$ and $\mathbf P=(a\mathbf A+b\mathbf B)/p$, completing the square gives

$$ar_A^2+br_B^2=p\,r_P^2+aA^2+bB^2-\frac{|a\mathbf A+b\mathbf B|^2}p=p\,r_P^2+\frac{ab}p|\mathbf A-\mathbf B|^2.$$

For the last step, put the constant over $p$: the terms $a^2A^2$ and $b^2B^2$ cancel, leaving $ab(A^2+B^2-2\mathbf A\cdot\mathbf B)$.

The damping factor is a third Gaussian, so the same identity is used again with $(p,\mathbf P)$ and $(\zeta,\mathbf C)$. With

$$q=p+\zeta,\qquad \mathbf Q=\frac{p\mathbf P+\zeta\mathbf C}q,\qquad \mathbf D=\mathbf Q-\mathbf C=\frac pq(\mathbf P-\mathbf C),$$

the triple product is $M\,e^{-qr_Q^2}$, where

$$M=\exp\left[-\frac{ab}p|\mathbf A-\mathbf B|^2-\frac{p\zeta}q|\mathbf P-\mathbf C|^2\right].$$

What remains is an ordinary attraction integral of one Gaussian. Write $1/r_C=(2/\sqrt\pi)\int_0^\infty e^{-s^2r_C^2}ds$ and merge Gaussians once more:

$$\int\frac{e^{-qr_Q^2}}{r_C}d^3r=\frac2{\sqrt\pi}\int_0^\infty\left(\frac\pi{q+s^2}\right)^{3/2}\exp\left[-\frac{qs^2}{q+s^2}D^2\right]ds.$$

Substitute $t^2=s^2/(q+s^2)$. Then $q+s^2=q/(1-t^2)$ and $ds=\sqrt q\,(1-t^2)^{-3/2}dt$. The powers of $1-t^2$ cancel, and

$$\int\frac{e^{-qr_Q^2}}{r_C}d^3r=\frac{2\pi}qF_0(qD^2),\qquad F_n(x)=\int_0^1t^{2n}e^{-xt^2}dt.$$

The damped integral is therefore

$$I=M\,\frac{2\pi}q\,F_0\!\left(\frac{p^2}q|\mathbf P-\mathbf C|^2\right).$$

With all centres equal and $a=b$ it returns $2\pi/(2a+\zeta)$. For $\zeta\to0$ it is the undamped integral. For $\zeta\to\infty$ it tends to $2\pi/\zeta$ times the value of the basis-function product at $\mathbf C$, as it should for a potential concentrated there.

## Angular factors

Functions of higher angular momentum carry factors such as $(x-A_x)^i$. These are polynomials about $\mathbf A$, while the merged Gaussian sits at $\mathbf Q$. In one dimension let $\Lambda_t=\partial_Q^t\,e^{-q(x-Q)^2}$, with $q$ fixed. Since $\partial_Q\Lambda_0=2q(x-Q)\Lambda_0$, we have $(x-Q)\Lambda_0=\Lambda_1/(2q)$. Differentiating this $t$ times with respect to $Q$ gives $(x-Q)\Lambda_t-t\Lambda_{t-1}=\Lambda_{t+1}/(2q)$, or

$$(x-Q)\Lambda_t=\frac{\Lambda_{t+1}}{2q}+t\Lambda_{t-1}.$$

Writing $x-A=(x-Q)+(Q-A)$, multiplication of $\sum_tE_t\Lambda_t$ by $x-A$ produces the new coefficients

$$E'_t=\frac{E_{t-1}}{2q}+(Q-A)E_t+(t+1)E_{t+1}.$$

Start from $E_0=1$ and apply this once for each linear factor, in each direction. Because $\Lambda_t$ is a derivative with respect to $Q$, it can be taken outside the integral:

$$I=M\frac{2\pi}q\sum_{tuv}E^x_tE^y_uE^z_v\,R^0_{tuv},\qquad R^n_{tuv}=\partial_{D_x}^t\partial_{D_y}^u\partial_{D_z}^v\,(-2q)^nF_n(qD^2).$$

From $F_n'=-F_{n+1}$ follows $\partial_{D_x}R^n_{000}=D_xR^{n+1}_{000}$. Taking the remaining derivatives with the product rule,

$$R^n_{t+1,u,v}=D_xR^{n+1}_{tuv}+t\,R^{n+1}_{t-1,u,v},$$

and likewise for $y$ and $z$. For one factor $x-A_x$ the sum is $(Q_x-A_x)F_0-D_xF_1$. These are the recursions of ordinary attraction integrals with $p\to q$ and $\mathbf P\to\mathbf Q$, so an existing routine needs only the merged Gaussian and the prefactor $M$.

## Why damped terms fit the core

A unit charge $(p/\pi)^{3/2}e^{-pr^2}$ has the potential $(p/\pi)^{3/2}(2\pi/p)F_0(pr^2)=\operatorname{erf}(\sqrt p\,r)/r$, because $F_0(x)=\tfrac12\sqrt{\pi/x}\,\operatorname{erf}\sqrt x$. Its contribution to $f$ is $\operatorname{erfc}(\sqrt p\,r)$, and for $x\ge0$

$$\operatorname{erfc}(x)=\frac2\pi\int_0^{\pi/2}e^{-x^2/\sin^2\theta}d\theta.$$

Both sides equal 1 at $x=0$. To compare slopes, differentiate the right side and set $u=\cot\theta$:

$$-\frac{4x}\pi\int_0^\infty e^{-x^2(1+u^2)}du=-\frac2{\sqrt\pi}e^{-x^2},$$

which is the slope of erfc. The contribution is thus a continuous mixture of Gaussians with exponents $p/\sin^2\theta\ge p$, and a finite sum can approximate it. A product of two s Gaussians on the same centre is such a charge up to a constant factor, so the s part of the core density gives a weighted sum of these contributions. For cores with p shells the quality is judged from the fit itself. With the $\zeta_k$ in geometric progression, the $A_k$ follow from linear least squares.

## Exchange from overlaps

Choose atomic functions $|a\rangle$ with overlap matrix $S$ and exchange matrix $K_{ab}=\langle a|K|b\rangle$. Requiring $\sum_{ab}|a\rangle X_{ab}\langle b|$ to reproduce $K$ within this set gives $SXS=K$, hence $X=S^{-1}KS^{-1}$. In the molecule the matrix is $S_xXS_x^T$, with $(S_x)_{\mu a}=\langle\chi_\mu|a\rangle$.

If $\chi=\sum_ad_a|a\rangle$, its row of $S_x$ is $d^TS$, and the result is $d^TKd$, as required. Outside the set the representation is approximate. The exchange operator of a spherical closed core conserves angular momentum about $\mathbf C$, so a set of s and p functions gives no exchange to the d and f components that a neighbour's orbital has about $\mathbf C$. The set may therefore need higher angular momenta than the core.

## The projector and its cost

For $N$ basis functions collect $(S_c)_{\mu c}=\langle\chi_\mu|\phi_c\rangle$ in an $N\times n_{\rm core}$ matrix, and let $B$ be the diagonal matrix of the $B_c$. Then

$$P=S_cBS_c^T.$$

Every vector $Px$ is a combination of the columns of $S_c$, so the rank is at most $n_{\rm core}$. It equals $n_{\rm core}$ if these columns are independent and no $B_c$ vanishes: then $Px=0$ requires $BS_c^Tx=0$, hence $S_c^Tx=0$, which leaves a null space of dimension $N-n_{\rm core}$.

Scaling the columns takes $Nn_{\rm core}$ multiplications and the product takes $N^2n_{\rm core}$. If $P$ is only to act on a vector, it need not be formed: $S_c(B(S_c^Tx))$ takes $2Nn_{\rm core}+n_{\rm core}$.

This count starts from a known $S_c$. With $m$ atomic primitives per core, $S_c$ itself needs $Nm$ overlap integrals and at most $Nmn_{\rm core}$ multiplications for the contraction, which is linear in $N$. Projectors on several centres add, and so do the bounds on their ranks. The low rank belongs to the projector alone; the rank of the exchange term is limited by $N$ and by the size of its expansion set.

We choose $B_c=-2\varepsilon_c$, where $F\phi_c=\varepsilon_c\phi_c$ for the Fock operator $F$ of the ionic core. Then

$$\Big(F+\sum_{c'}B_{c'}|\phi_{c'}\rangle\langle\phi_{c'}|\Big)\phi_c=(\varepsilon_c-2\varepsilon_c)\phi_c=-\varepsilon_c\phi_c.$$

The core levels move to positive energies, while atomic orbitals orthogonal to the core are unaffected. Any field not contained in $F$, from neighbouring nuclei or from the other valence electrons, can couple valence and core orbitals, and a finite shift then permits a small core admixture.

## The procedure in general

1. For each element, solve the ionic core and store $\phi_c$, $B_c$, $A_k$, $\zeta_k$ and $X$.
2. In the molecule, compute the kinetic energy and the ordinary attraction to the effective charges.
3. For each core centre, subtract the damped integrals, using the merged Gaussians.
4. Compute the overlaps $S_x$ and $S_c$, subtract $S_xXS_x^T$ and add $S_cBS_c^T$.
5. Run the valence calculation with valence two-electron integrals only, and add the repulsion of the effective charges.

Taking the core from the bare ion suits sodium, but it works less well as valence electrons are added. In an uncontracted s,p basis, with the true core Coulomb and exchange operators, freezing the ionic core puts the energy 0.9 millihartree above the all-electron value for Mg and 8.7 millihartree above it for Cl⁻, and the finite shift lets Cl⁻ fall 3.0 millihartree below the strictly orthogonal result. Taking $\phi_c$ and $\varepsilon_c$ from the all-electron atom or anion removes both errors for that species.

## Sodium hydride

The core is $1s^22s^22p^6$ of Na⁺, so $n_{\rm core}=5$ and $Z_{\rm eff}=11-10=1$. The uncontracted basis has 14 s and 9 p sets on Na and 6 s and 1 p sets on H, which makes $41+9=50$ functions. The exchange set adds 6 d and 4 f sets to the Na functions: $41+30+28=99$.

The core levels are $-40.759$ (1s), $-3.074$ (2s) and $-1.797$ hartree (2p), with shifts of 81.518, 6.148 and 3.594 hartree. For one valence electron outside the frozen Na⁺ core, the 3s level is $-0.18178$ hartree with both the model and the true core operator; the self-consistent unrestricted atom has it at $-0.18217$ hartree. The last digits depend on the basis: with 22 s and 14 p sets the 1s level is $-40.760$ and the 3s level $-0.18180$ hartree. Without the projector the lowest level is $-40.759$ hartree, and the valence electron would fall into the 1s orbital.

Fifteen damped terms fit $f$ between 0.001 and 8 bohr with a largest error of 0.009, against $f(0)=10$. The amplitudes add up to 9.964. They need not reach 10, because $r=0$ lies outside the fitted range, and near it $f\approx10-rV_J(0)$ falls linearly while every Gaussian starts flat.

Building $P$ took $50^2\cdot5+50\cdot5=12\,750$ multiplications, counted during the matrix product. Applying its factors to a vector took $2\cdot50\cdot5+5=505$. The rank is 5 in NaH and 10 in Na₂ (82 functions). The exchange matrix in NaH has numerical rank 49, counting singular values above $10^{-8}$ hartree.

The frozen-core reference uses the true two-electron integrals and strict orthogonality to the core. It also uses the true core–proton energy $11/R-V_J(R)=1/R+f(R)/R$, of which the model keeps $1/R$. Restricted Hartree–Fock energies in hartree, relative to Na⁺, are:

| $R$ (bohr) | model | frozen core | all-electron |
|---|---|---|---|
| 3.30 | −0.70982 | −0.70977 | −0.71055 |
| 3.55 | −0.71294 | −0.71294 | −0.71355 |
| 3.80 | −0.71248 | −0.71249 | −0.71298 |
| 4.05 | −0.70967 | −0.70965 | −0.71006 |
| 4.30 | −0.70534 | −0.70528 | −0.70563 |

The model stays within $6\times10^{-5}$ hartree of the frozen core, partly through cancellation. At $R=3.30$ bohr the finite shift contributes $-10.3\times10^{-5}$ hartree, the incomplete exchange set $+9.9\times10^{-5}$, the dropped $f(R)/R$ $-4.3\times10^{-5}$ and the fit $+0.3\times10^{-5}$. Adding three g sets to the exchange set raises the largest deviation to $7\times10^{-5}$ hartree. With s and p functions alone in the exchange set, the largest deviation is $6.5\times10^{-4}$ hartree. At $R=3.80$ bohr the core exchange per valence electron is $-0.011044$ hartree with the full set, $-0.010888$ with the s,p set and $-0.011059$ with the true operator, all for the same orbital. For two electrons, the missing d and f functions should cost $2(0.011044-0.010888)=0.00031$ hartree to first order. The two self-consistent energies, $-0.712482$ and $-0.712172$, differ by the same amount.

At this distance the projector energy is $2.1\times10^{-5}$ hartree per valence electron. It equals $\sum_cB_c\langle\phi_c|v\rangle^2$ for the valence orbital $v$, and no $B_c$ is below 3.594 hartree. The total core weight in $v$ is therefore at most $2.1\times10^{-5}/3.594\approx6\times10^{-6}$.

Quartic curves through the five energies give equilibrium distances of 3.633 bohr (1.922 Å) for the model, 3.633 bohr for the frozen core and 3.623 bohr (1.917 Å) for all electrons. The all-electron energies lie 0.4 to 0.8 millihartree below the frozen-core ones, because the core may relax in the molecule. No refinement of the fit or the exchange set recovers that relaxation, and where a core responds strongly to its surroundings a frozen-core potential is the wrong starting point. Electron correlation, relativity and d functions in the Na orbital basis are also left out, so these distances compare methods within one basis and do not predict the measured one. The tabulated energies are not converged with the basis: with 22 s, 14 p and 2 d sets on Na and 8 s and 3 p sets on H, the all-electron values between 3.30 and 3.80 bohr drop by 2.0 millihartree, while the minimum of a parabola through these three points moves by less than 0.001 bohr.

The numerical check checks the integrals against three-dimensional quadrature for a tilted molecule, and the energies against the frozen-core reference.

## Table of computed values

```
Na+ RHF energy: -161.667273 hartree
functions: Na 41, NaH 50, exchange set 99; core orbitals 5
core 1s: level -40.75901, shift B 81.51801 hartree
core 2s: level -3.07402, shift B 6.14805 hartree
core 2p: level -1.79720, shift B 3.59439 hartree
damped terms: zeta (bohr^-2), amplitude A (dimensionless)
        0.3500     0.001927
        0.8050     0.297619
        1.8515     1.780545
        4.2584     2.537032
        9.7944     1.453649
       22.5272     0.702656
       51.8126     0.866200
      119.1689     0.763583
      274.0884     0.625993
      630.4034     0.266311
     1449.9279     0.355903
     3334.8342    -0.029378
     7670.1186     0.312085
    17641.2727    -0.158131
    40574.9271     0.187568
sum of amplitudes: 9.96356
largest fit error of f(r), 0.001 to 8 bohr: 9.31e-03
Na 3s level, true core operator: -0.181779 hartree
Na 3s level, model potential: -0.181780 hartree
lowest level without projector: -40.75897 hartree
NaH energy minus Na+ energy (hartree): R/bohr, model, model with s,p exchange set, frozen core, all-electron
  3.30 -0.709817 -0.709119 -0.709773 -0.710548
  3.55 -0.712937 -0.712474 -0.712941 -0.713550
  3.80 -0.712482 -0.712172 -0.712485 -0.712981
  4.05 -0.709671 -0.709458 -0.709648 -0.710062
  4.30 -0.705335 -0.705183 -0.705276 -0.705627
largest |model - frozen core|, full exchange set: 5.94e-05 hartree
largest |model - frozen core|, s,p exchange set: 6.54e-04 hartree
equilibrium distance, model potential: 3.6327 bohr = 1.9223 angstrom
equilibrium distance, frozen core: 3.6330 bohr = 1.9225 angstrom
equilibrium distance, all-electron: 3.6234 bohr = 1.9174 angstrom
per valence electron of NaH at R = 3.80 bohr, in hartree:
  damped attraction: model -0.066018, true core -0.066019
  core exchange: model -0.011044, s,p set -0.010888, true core -0.011059
  projector: 2.11e-05
damped integrals, largest deviation from quadrature: 3.9e-09 hartree
core overlaps, largest deviation from quadrature: 2.1e-14
zeta = 0 integrals, largest deviation from library: 3.1e-14 hartree
multiplications to build projector matrix: 12750
multiplications to apply its factors to a vector: 505
projector rank: NaH 5, Na2 10 (of 82)
numerical rank of spectral exchange in NaH: 49
```
